# Mean displacement of a quantum oscillator with a weak cubic term: verification in Python

```python
"""
Result under test: for H = p^2/2m + k x^2/2 - g x^3 with weak g,
    <x>_n = 3 g hbar (n + 1/2) / (m^2 w^3),   k = m w^2,
so a stretch remains at absolute zero, while the expansion coefficient
vanishes there. x: displacement from the potential minimum; m: (reduced)
mass; w: angular frequency; n: level number.
Scaled units: length b = sqrt(hbar/(m w)), energy hbar w, temperature
t = kB T/(hbar w), cubic strength c = g b^3/(hbar w).
Morse well: D (1 - exp(-a x))^2, k = 2 D a^2, g = k a/2; beta = a b, c = beta/2.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad


def solve_well(potential, mass=1.0, low=-10.0, high=30.0, step=0.1):
    """Levels, mean positions, densities and grid from a sinc-basis grid."""
    x = np.arange(low, high + step / 2, step)
    index = np.arange(len(x))
    gap = index[:, None] - index[None, :]
    safe = np.where(gap == 0, 1, gap)
    kinetic = np.where(gap == 0, np.pi**2 / 3,
                       2.0 * (1 - 2 * (np.abs(gap) % 2)) / safe**2)
    kinetic = kinetic / (2 * mass * step**2)
    energy, vectors = np.linalg.eigh(kinetic + np.diag(potential(x)))
    density = vectors**2
    return energy, x @ density, density, x


def morse(beta):
    return lambda x: (1 - np.exp(-beta * x))**2 / (2 * beta**2)


def thermal_mean(energy, values, t):
    weight = np.exp(-(energy - energy[0]) / t)
    return float(weight @ values / weight.sum())


def heat_capacity(y):
    """Oscillator heat capacity over kB, y = hbar w/(2 kB T)."""
    return (y / math.sinh(y))**2


# --- Matrix elements from integrals, then the perturbation sum ---
size = 12
nodes, weights = np.polynomial.hermite.hermgauss(40)
waves = np.array([
    np.polynomial.hermite.hermval(nodes, [0] * n + [1])
    / math.sqrt(2.0**n * math.factorial(n) * math.sqrt(math.pi))
    for n in range(size)])
x1 = (waves * weights * nodes) @ waves.T
x3 = (waves * weights * nodes**3) @ waves.T
for n in range(8):
    assert abs(x3[n, n]) < 1e-9
    assert abs(8**0.5 * x3[n + 1, n] - 3 * (n + 1)**1.5) < 1e-8
    three_up = math.sqrt((n + 1) * (n + 2) * (n + 3))
    assert abs(8**0.5 * x3[n + 3, n] - three_up) < 1e-8
    shift = sum(2 * x1[n, j] * (-x3[j, n]) / (n - j)
                for j in range(size) if j != n)
    assert abs(shift - 3 * (n + 0.5)) < 1e-8

# --- Grid solver against the known Morse spectrum; force balance ---
energy, mean, density, x = solve_well(morse(0.1))
half = np.arange(20) + 0.5
assert np.allclose(energy[:20], half - 0.1**2 / 2 * half**2, atol=1e-7)
slope = (1 - np.exp(-0.1 * x)) * np.exp(-0.1 * x) / 0.1
assert np.max(np.abs(slope @ density[:, :10])) < 1e-7

# --- Displacement law in two different confining wells ---
half = np.arange(6) + 0.5
weak_beta = 0.01
weak_energy, weak_mean, _, _ = solve_well(morse(weak_beta))
assert np.allclose(weak_mean[:6], 1.5 * weak_beta * half, rtol=2e-3)
c = 0.005
_, quartic_mean, _, _ = solve_well(
    lambda s: s**2 / 2 - c * s**3 + c**2 * s**4)
assert np.allclose(quartic_mean[:6], 3 * c * half, rtol=5e-3)

# --- Relative error and energy shift are both of second order in g ---
errors, shifts = [], []
for beta_try in (0.04, 0.02):
    e_try, m_try, _, _ = solve_well(morse(beta_try))
    errors.append(m_try[3] / (1.5 * beta_try * 3.5) - 1)
    shifts.append(e_try[3] - 3.5)
assert abs(errors[0] / errors[1] - 4) < 0.15
assert abs(shifts[0] / shifts[1] - 4) < 0.01

# --- Same well, four times the mass: zero-point stretch halves ---
_, heavy_mean, _, _ = solve_well(morse(weak_beta), mass=4.0)
mass_ratio = heavy_mean[0] / weak_mean[0]
assert abs(mass_ratio - 0.5) < 1e-3

# --- Thermal stretch and its slope from sums over computed levels ---
for t in (0.1, 0.3, 1.0, 2.0):
    level_sum = thermal_mean(weak_energy, weak_mean, t)
    law = 1.5 * weak_beta * 0.5 / math.tanh(0.5 / t)
    assert abs(level_sum / law - 1) < 2e-3
    dt = 1e-3 * t
    slope_sum = (thermal_mean(weak_energy, weak_mean, t + dt)
                 - thermal_mean(weak_energy, weak_mean, t - dt)) / (2 * dt)
    slope_law = 1.5 * weak_beta * heat_capacity(0.5 / t)
    assert abs(slope_sum / slope_law - 1) < 5e-3
# hot line has no constant offset: remainder is 1/(12 t), not 1/2
remainder = thermal_mean(weak_energy, weak_mean, 2.0) / (1.5 * weak_beta) - 2
assert abs(remainder - 1 / 24) < 0.004

# --- Worked example: rough round parameters, copper-like bond ---
mass_u, quantum_mev, bond_nm, range_per_nm = 32.0, 20.0, 0.26, 12.0
mass = mass_u * const.atomic_mass
omega = quantum_mev * 1e-3 * const.e / const.hbar
k = mass * omega**2
a = range_per_nm * 1e9
g = k * a / 2
bond = bond_nm * 1e-9
b = math.sqrt(const.hbar / (mass * omega))
beta = a * b
cubic = g * b**3 / (const.hbar * omega)
depth_ev = k / (2 * a**2) / const.e
theta = const.hbar * omega / const.k


def level_stretch(n):
    return 3 * g * const.hbar * (n + 0.5) / (mass**2 * omega**3)


def stretch(temp):
    return level_stretch(0) / math.tanh(theta / (2 * temp))


def alpha(temp):
    return 3 * g * const.k * heat_capacity(theta / (2 * temp)) / (k**2 * bond)


# --- Neglected effect 1: all higher terms of the Morse well ---
ex_energy, ex_mean, _, _ = solve_well(morse(beta))


def full_stretch(temp):
    return b * thermal_mean(ex_energy, ex_mean, temp / theta)


full_alpha = (full_stretch(301) - full_stretch(299)) / (2 * bond)

# --- Neglected effect 2: transverse motion, checked by classical average ---
range_times_bond = a * bond
transverse_share = 1 / (1.5 * range_times_bond)
tau = 1e-4                       # kB T/(k d^2), lengths in units of d
width = math.sqrt(tau)
along = np.linspace(-8 * width, 8 * width, 601)[:, None]
across = np.linspace(0, 8 * width, 601)[None, :]


def bond_energy(extension):
    return ((1 - np.exp(-range_times_bond * extension))**2
            / (2 * range_times_bond**2))


length = np.sqrt((1 + along)**2 + across**2)
boltz = across * np.exp(-(bond_energy(length - 1) + across**2 / 2) / tau)
mean_with = float((along * boltz).sum() / boltz.sum())
boltz_line = np.exp(-bond_energy(along) / tau)
mean_line = float((along * boltz_line).sum() / boltz_line.sum())
assert abs(mean_line / (1.5 * range_times_bond * tau) - 1) < 0.01
assert abs((1 - mean_with / mean_line) / transverse_share - 1) < 0.03

# --- Neglected effect 3: spread of frequencies (Debye spectrum) ---
# same mean-square frequency as the single oscillator
mean_square = quad(lambda u: 3 * u**4, 0, 1)[0]
theta_debye = theta / math.sqrt(mean_square)


def debye_capacity(temp):
    return quad(lambda u: 3 * u**2
                * heat_capacity(theta_debye * u / (2 * temp)), 0, 1)[0]


low_law = 4 * math.pi**4 / 5 * (10 / theta_debye)**3
assert abs(debye_capacity(10) / low_law - 1) < 1e-3
debye_zero = quad(lambda u: 3 * u**3, 0, 1)[0] * theta_debye / theta
alpha_debye_20 = 3 * g * const.k * debye_capacity(20) / (k**2 * bond)

# --- Neglected effect 4: escape from the bare cubic well ---
top = 1 / (3 * cubic)
barrier = top**2 / 2 - cubic * top**3
exponent = 2 * quad(lambda s: s * math.sqrt(max(0.0, 1 - 2 * cubic * s)),
                    0, 1 / (2 * cubic))[0]
assert abs(exponent / (7.2 * barrier) - 1) < 1e-6

pm = 1e12
print(f"reduced mass: {mass_u:.0f} u")
print(f"quantum hbar*omega: {quantum_mev:.0f} meV")
print(f"bond length d: {bond_nm:.2f} nm")
print(f"Morse range parameter a: {range_per_nm:.0f} 1/nm")
print(f"angular frequency: {omega:.3e} rad/s")
print(f"spring constant k: {k:.2f} N/m")
print(f"spring constant k: {k / const.e * 1e-18:.1f} eV/nm^2")
print(f"cubic constant g: {g / const.e * 1e-27:.0f} eV/nm^3")
print(f"Morse depth D: {depth_ev:.3f} eV")
print(f"length b: {b * pm:.3f} pm")
print(f"rms zero-point amplitude: {b / math.sqrt(2) * pm:.3f} pm")
print(f"cubic strength c: {cubic:.4f} (no unit)")
print(f"hbar*omega/kB: {theta:.1f} K")
for n in range(4):
    print(f"n={n} stretch, first order: {level_stretch(n) * pm:.4f} pm; "
          f"full Morse: {b * ex_mean[n] * pm:.4f} pm")
print(f"zero-point strain: {100 * level_stretch(0) / bond:.3f} %")
print(f"hot line reaches zero-point stretch at: {theta / 2:.1f} K")
print(f"hot-line slope alpha: "
      f"{3 * g * const.k / (k**2 * bond) * 1e6:.2f} ppm/K")
for temp in (4, 20, 77, 300, 400):
    print(f"T={temp} K: stretch {stretch(temp) * pm:.4f} pm, "
          f"alpha {alpha(temp) * 1e6:.3g} ppm/K")
print(f"strain change 4 K to 300 K: "
      f"{100 * (stretch(300) - stretch(4)) / bond:.3f} %")
print(f"stretch ratio, mass x4 (weak-well test): {mass_ratio:.4f}")
print(f"full Morse stretch at 300 K: {full_stretch(300) * pm:.4f} pm")
print(f"full Morse excess at n=0: "
      f"{100 * (b * ex_mean[0] / level_stretch(0) - 1):.2f} %")
print(f"full Morse excess at 300 K: "
      f"{100 * (full_stretch(300) / stretch(300) - 1):.2f} %")
print(f"full Morse excess at 400 K: "
      f"{100 * (full_stretch(400) / stretch(400) - 1):.2f} %")
print(f"full Morse alpha at 300 K: {full_alpha * 1e6:.2f} ppm/K")
print(f"transverse shortening / stretch: {100 * transverse_share:.1f} %")
print(f"transverse shortening at T=0: "
      f"{transverse_share * level_stretch(0) * pm:.4f} pm")
print(f"Debye temperature, same mean-square freq.: {theta_debye:.1f} K")
print(f"Debye / single-frequency zero-point stretch: {debye_zero:.4f}")
print(f"Debye alpha at 20 K: {alpha_debye_20 * 1e6:.3g} ppm/K")
print(f"Debye / single-frequency alpha at 20 K: "
      f"{alpha_debye_20 / alpha(20):.1f}")
print(f"bare cubic barrier: {barrier * quantum_mev:.1f} meV")
print(f"barrier / kB T at 300 K: {barrier * theta / 300:.2f}")
print(f"tunnelling exponent from well bottom: {exponent:.1f}")
print(f"tunnelling factor exp(-exponent): {math.exp(-exponent):.1e}")
print("all tests passed")
```

Printed output:

```
reduced mass: 32 u
quantum hbar*omega: 20 meV
bond length d: 0.26 nm
Morse range parameter a: 12 1/nm
angular frequency: 3.039e+13 rad/s
spring constant k: 49.06 N/m
spring constant k: 306.2 eV/nm^2
cubic constant g: 1837 eV/nm^3
Morse depth D: 1.063 eV
length b: 8.082 pm
rms zero-point amplitude: 5.715 pm
cubic strength c: 0.0485 (no unit)
hbar*omega/kB: 232.1 K
n=0 stretch, first order: 0.5878 pm; full Morse: 0.5898 pm
n=1 stretch, first order: 1.7635 pm; full Morse: 1.7786 pm
n=2 stretch, first order: 2.9392 pm; full Morse: 2.9806 pm
n=3 stretch, first order: 4.1148 pm; full Morse: 4.1962 pm
zero-point strain: 0.226 %
hot line reaches zero-point stretch at: 116.0 K
hot-line slope alpha: 19.48 ppm/K
T=4 K: stretch 0.5878 pm, alpha 4.15e-21 ppm/K
T=20 K: stretch 0.5878 pm, alpha 0.0239 ppm/K
T=77 K: stretch 0.6485 pm, alpha 9.61 ppm/K
T=300 K: stretch 1.5947 pm, alpha 18.5 ppm/K
T=400 K: stretch 2.0828 pm, alpha 18.9 ppm/K
strain change 4 K to 300 K: 0.387 %
stretch ratio, mass x4 (weak-well test): 0.5000
full Morse stretch at 300 K: 1.6588 pm
full Morse excess at n=0: 0.34 %
full Morse excess at 300 K: 4.02 %
full Morse excess at 400 K: 5.59 %
full Morse alpha at 300 K: 20.22 ppm/K
transverse shortening / stretch: 21.4 %
transverse shortening at T=0: 0.1256 pm
Debye temperature, same mean-square freq.: 299.6 K
Debye / single-frequency zero-point stretch: 0.9682
Debye alpha at 20 K: 0.451 ppm/K
Debye / single-frequency alpha at 20 K: 18.8
bare cubic barrier: 157.5 meV
barrier / kB T at 300 K: 6.09
tunnelling exponent from well bottom: 56.7
tunnelling factor exp(-exponent): 2.4e-25
all tests passed
```
